\section{Self-force and pair forces on a uniform particle mesh}

\subsection{General statement}

Consider a silicon resistor that is periodic along $x$, with cross-section $A$, constant permittivity $\varepsilon=\varepsilon_r\varepsilon_0$ and a uniform donor charge that makes each period neutral. The transport is one-dimensional: each simulated electron is a sheet of charge $-e$ spread evenly over $A$. A period has $N$ nodes at $x_i=ih$, and node indices are taken modulo $N$. SI units are used, and forces count as positive along $+x$.

Particle $a$, with charge $q_a$ and position $(m+s)h$, $0\le s\le 1$, has the cloud-in-cell weights $w_m=1-s$ and $w_{m+1}=s$; its other weights are zero. They form the column vector $\mathbf w_a$. The same weights assign charge and interpolate the field:
\begin{equation}
\mathbf Q=\sum_b q_b\mathbf w_b,\qquad \mathbf E=G\,\mathbf Q,\qquad F_a=q_a\mathbf w_a^{T}\mathbf E=\sum_b F_{ab},\qquad F_{ab}=q_aq_b\,\mathbf w_a^{T}G\,\mathbf w_b .
\label{eq:force}
\end{equation}
Here $F_{ab}$ is the force on $a$ due to $b$. A scalar equals its transpose, so $G^{T}=-G$ gives
\begin{equation}
F_{ba}=q_aq_b\,\mathbf w_b^{T}G\,\mathbf w_a=q_aq_b\,\mathbf w_a^{T}G^{T}\mathbf w_b=-F_{ab},\qquad F_{aa}=0 .
\label{eq:newton}
\end{equation}

The uniform mesh supplies this antisymmetry. Define $(T\phi)_i=2\phi_i-\phi_{i+1}-\phi_{i-1}$ and $(D\phi)_i=(\phi_{i+1}-\phi_{i-1})/2$. Let $P$ invert $T$ on vectors of zero mean and map the constant vector to zero, which removes the donor charge. Poisson's equation and the centred field $\mathbf E=-D\boldsymbol\phi/h$ then give
\begin{equation}
\boldsymbol\phi=\frac{h}{\varepsilon A}P\mathbf Q,\qquad G=-\frac{1}{\varepsilon A}DP .
\label{eq:G}
\end{equation}
Both $D$ and $P$ are invariant under a shift by one node, so they commute. With $D^{T}=-D$ and $P^{T}=P$ it follows that $(DP)^{T}=-PD=-DP$, hence $G^{T}=-G$.

\subsection{Smallest model: three nodes}

Shift invariance means $G_{ij}=K(i-j)$, and antisymmetry means $K(-m)=-K(m)$. For $N=1$ this leaves $K(0)=0$. For $N=2$ the indices $1$ and $-1$ coincide, so $K(1)=0$ as well. The smallest ring with a nonzero response therefore has $N=3$.

On three nodes a potential of zero mean obeys $\phi_{i+1}+\phi_{i-1}=-\phi_i$, so $T\boldsymbol\phi=3\boldsymbol\phi$. Equation~\eqref{eq:G} becomes
\begin{equation}
E_i=\frac{Q_{i-1}-Q_{i+1}}{6\varepsilon A},\qquad
G=\frac{1}{6\varepsilon A}\begin{pmatrix}0&-1&1\\1&0&-1\\-1&1&0\end{pmatrix}.
\label{eq:three}
\end{equation}
Let $F_0=e^2/(6\varepsilon A)$. For electron $a$ at $sh$ and electron $b$ at $th$ in the same cell, the weights $(1-s,s,0)$ and $(1-t,t,0)$ give
\begin{equation}
F_{ab}=F_0\,(s-t).
\label{eq:same}
\end{equation}
Exchanging $s$ and $t$ reverses the force, and $s=t$ gives the vanishing self-force. If $b$ lies in the next cell, at $(1+t)h$, its weights are $(0,1-t,t)$ and
\begin{equation}
F_{ab}=F_0\,(2t-1+s-3st)=-F_{ba}.
\label{eq:next}
\end{equation}
Two cells of this ring either coincide or adjoin, so shifts and exchange of labels extend these two formulas to every placement.

Take $\varepsilon_r=11.7$ (compiled value, Ioffe Institute, 300 K), $A=100\ \mathrm{nm^2}$, $s=0.3$ and $t=0.2$ in adjacent cells. Then $F_0=2.58\ \mathrm{meV/nm}$, $F_{ab}=-1.24\ \mathrm{meV/nm}$ and $F_{ba}=+1.24\ \mathrm{meV/nm}$, while $F_{aa}=F_{bb}=0$.

Reciprocity does not make the pair force equal to that of the continuum. A sheet of charge $q$ with its neutralising background on a ring of length $3h$ has the field $q[1-2r/(3h)]/(2\varepsilon A)$ at distance $r$ to its right, $0<r<3h$. For the adjacent-cell pair, $r=(2-t+s)h$, so the continuum force on $a$ is $F_0(2t-2s-1)$. The mesh force differs from it by $3F_0s(1-t)$.

\subsection{Removing either premise}

First keep $G$ and the cloud-in-cell assignment, but read the field at the nearest node. An electron at $sh$ then acquires the self-force
\begin{equation}
F_{aa}=\begin{cases}-F_0\,s,&0\le s<1/2,\\ \;\;\,F_0\,(1-s),&1/2<s\le1,\end{cases}
\label{eq:ngp}
\end{equation}
which pulls it towards the nearest node. At $s=0.3$ it is $-0.773\ \mathrm{meV/nm}$.

Next restore equal weights, but use the one-sided field $E_i=-(\phi_i-\phi_{i-1})/h=(Q_{i-1}-Q_i)/(3\varepsilon A)$. Its response matrix has nonzero diagonal elements and is not antisymmetric. The self-force is
\begin{equation}
F_{aa}=2F_0\,[\,3s(1-s)-1\,]\le-\frac{F_0}{2},
\label{eq:onesided}
\end{equation}
because $s(1-s)\le1/4$. Let an applied field of magnitude $E_0=0.001\ \mathrm{V/nm}$ point along $-x$, so that it pushes the electron along $+x$ with $eE_0=1\ \mathrm{meV/nm}$. The bound $F_0/2=1.29\ \mathrm{meV/nm}$ is larger, so a single electron is pushed against the applied force at every position in the cell.

With both premises in place, the weights sum to one and the applied field enters unchanged. For $n$ electrons,
\begin{equation}
\sum_a F_a=\mathbf Q^{T}G\,\mathbf Q+neE_0=neE_0 .
\label{eq:total}
\end{equation}
Between scattering events, the total momentum of the electrons thus changes through the applied field alone, for three nodes as for any $N$.